Comment on extrapolating the silicon-carbide gap to the 2H polytype

**The argument under review**

The argument concerns the band gap of silicon carbide as a function of hexagonality h, the fraction of Si–C bilayers whose two neighbouring bilayers occupy the same lateral site. The stacking ABC of 3C has no such bilayer, so h = 0. In ABCACB (6H) two of six qualify, in ABCB (4H) two of four, and in AB (2H) all of them, so h = 1/3, 1/2 and 1.

Rough measured gaps are 2.4 eV for 3C, 3.0 eV for 6H and 3.3 eV for 4H. The line through 3C and 4H is

E_line(h) = 2.4 eV + [(3.3 − 2.4) eV / (1/2)] h = 2.4 eV + (1.8 eV) h.

It gives 3.0 eV at h = 1/3, in agreement with 6H. The argument then sets h = 1, obtains 4.2 eV for 2H, and concludes that 2H would have a far lower intrinsic carrier density than 4H.

The arithmetic is right, and the agreement at 6H is real at this precision. But 6H lies between the two points that fix the line, so it tests an interpolation. The step to 2H needs a further assumption: that the conduction minimum stays in the same valley and that the energy of this valley stays linear in h. Does either part hold?

**Which valley the line follows**

Valleys of different polytypes can be compared because all polytypes share the same translations within a bilayer. The wavevector component in the plane is therefore a good label in each of them. Stacking changes the period along the c axis, and hence the meaning of k_z, but not the planar label.

Let a₀ be the cubic lattice constant, u₁, u₂, u₃ the unit vectors along the cubic axes, and z the unit vector along the stacking direction [111]. Then u_j·z = 1/√3. The planar lattice constant is a_h = a₀/√2 and the bilayer spacing is d = a₀/√3.

The conduction minimum of 3C lies at X, for example at

X = (2π/a₀) u₃.

Its component along the stacking direction is

X_z = 2π/(√3 a₀) = (1/3)(2π/d),

because 2π/d = 2π√3/a₀. The rest of its length lies in the plane:

|X_planar| = (2π/a₀) √(1 − 1/3) = (2π/a₀) √(2/3).

The planar translations are generated by the vectors (a₀/2)(u_i − u_j). With 2X they give

2X · (a₀/2)(u_i − u_j) = 2π (δ₃ᵢ − δ₃ⱼ),

an integer multiple of 2π. Thus 2X_planar is a reciprocal vector of the planar lattice. Its length, 2(2π/a₀)√(2/3) = 4π/(√3 a_h), is that of the shortest such vectors, and half of a shortest reciprocal vector is the planar point M. The cubic valley X therefore lies above M.

It cannot also lie above K, the corner of the planar zone. Twice X_planar is a reciprocal vector, whereas twice K is not; three times K is the first multiple that is. Adding reciprocal vectors does not change this, so no equivalent of X projects onto K.

Let E_M(h) and E_K(h) be the lowest conduction energies over k_z above M and above K, measured from the valence top at Γ. The gap is

E_g(h) = min[E_M(h), E_K(h), …],

where the dots stand for the rest of the zone. If 3C and 4H both have their minimum above M, the line through their gaps follows E_M. About E_K it says only that this valley lies no lower than the gap in those two crystals, not how it changes towards 2H.

Even a perfectly straight M valley would not rescue the argument. In that case E_line(1) = E_M(1), and since a minimum cannot exceed any of its members, E_g(1) ≤ E_line(1). The extrapolated value would then be an upper bound, reached only if no other valley has dropped below M.

**What a calculation gives**

To decide the matter I computed 3C, 4H and 2H in the local-density approximation (LDA), with Goedecker–Teter–Hutter pseudopotentials and plane waves up to a kinetic energy of 15 hartree. The density was made self-consistent for each stacking. The three crystals were built from identical ideal tetrahedral bilayers with a₀ = 4.36 Å, hence a_h = 3.083 Å and d = 2.517 Å. Only the stacking differs. The lattice is static and spin–orbit coupling is left out.

The lowest conduction energies found above the two planar points are:

3C: E_M = 1.14 eV, E_K = 3.58 eV
4H: E_M = 2.02 eV, E_K = 2.97 eV
2H: E_M = 2.41 eV, E_K = 1.95 eV

In 3C the state above M is X, at k_z = (1/3)(2π/d) as derived above. In 4H and 2H two points were sampled above M: M itself, at k_z = 0, and L, at k_z = π/c, where c is the stacking period. M is the lower of the two in both crystals. The corresponding points above K are K itself, at k_z = 0, and H, at k_z = π/c. The K entry of 4H belongs to H, since K itself lies higher, at 3.76 eV. In 2H the order is reversed: K is at 1.95 eV and H at 4.88 eV.

For 4H the search covered M, L, K and H. For 2H it covered eleven points, including three near K. The conduction energy is 2.11 eV when the planar wavevector is shortened by 10 % towards Γ, 2.12 eV one fifth of the way to M, and 2.45 eV when k_z is raised to 0.15(2π/c), with c = 2d. All three exceed the value at K, as do the other points sampled. This supports a minimum at K, though a finite set of points is not a proof for the whole zone.

Among the points sampled, then, the minimum lies above M in 3C and 4H and at K in 2H. The first part of the assumption fails.

**How large the error is, and where it comes from**

Since h = 1/2 lies midway between 0 and 1, continuing the line to 2H gives

E_line(1) = E_g(3C) + 2[E_g(4H) − E_g(3C)]
= 2E_g(4H) − E_g(3C)
= 2.89 eV.

The rounded entries above would give 2.90 eV. The computed gap of 2H is 1.95 eV, so the shortfall is

S = E_line(1) − E_K(1) = 2.89 eV − 1.95 eV = 0.94 eV.

It is tempting to assign all of this to the change of valley. To see whether that is right, add and subtract the energy of the M valley in 2H:

S = [E_line(1) − E_M(1)] + [E_M(1) − E_K(1)]
= (2.89 − 2.41) eV + (2.41 − 1.95) eV
= 0.48 eV + 0.46 eV.

The first bracket measures how far the M valley itself has left the line. The second measures how far K lies below it. They are nearly equal, so the second part of the assumption fails too. If the K valley were absent and M were the next minimum, the gap of 2H would be 2.41 eV, still 0.48 eV below the extrapolation.

The split answers that particular question and should not be read as a unique division of causes. Suppose instead that M had stayed on the line while K remained at 1.95 eV. The gap would still be 1.95 eV and the shortfall still 0.94 eV, now entirely a distance between valleys. Once K is lowest, its energy alone fixes the gap, wherever M lies.

The two branches also move in opposite directions. Per unit of h, the M valley rises by 0.88 eV/(1/2) = 1.76 eV between 3C and 4H, but by only 0.39 eV/(1/2) = 0.78 eV between 4H and 2H. The K branch falls throughout, by 1.22 eV and then 2.04 eV per unit of h. The calculation establishes this behaviour for the three stackings; it does not by itself supply a simple mechanism for the fall of K.

**Between 4H and 2H**

One may ask where the change of valley would occur. Let t run from 0 at 4H to 1 at 2H, and join the computed energies by straight lines:

E_M = 2.02 eV + (0.39 eV) t,
E_K = 2.97 eV − (1.02 eV) t.

Setting them equal gives (1.41 eV) t = 0.95 eV, so t = 0.67 and h = 1/2 + t/2 = 0.84. On this interpolation the gap would rise by about 0.26 eV beyond 4H, reach its largest value near h = 0.84, and then fall.

This is an illustration of the minimum rule, not a prediction for a real polytype. The bends found above show that straight lines are a crude description, and h does not specify a stacking sequence completely.

**How far the numbers can be trusted**

The computed gaps are too small. The rough measured values, with 3.3 eV for 2H, exceed them by 1.26 eV in 3C, 1.28 eV in 4H and 1.35 eV in 2H. The shortfall is much less affected, because a shift s common to all three gaps cancels:

2[E_g(4H) + s] − [E_g(3C) + s] − [E_g(2H) + s] = 2E_g(4H) − E_g(3C) − E_g(2H).

The plane-wave basis matters less. With the density made self-consistent at a cutoff of 22 hartree, the gap rises by 0.08 eV in 3C, 0.06 eV in 4H and 0.09 eV in 2H. At 35 hartree the gap of 3C is 1.26 eV, 0.12 eV above the value quoted here. The quoted gaps are thus low by roughly 0.1 eV because of the basis, a small part of their distance from the measured values. The density must be recomputed in such a test: raising the cutoff to 22 hartree while keeping the density from the smaller basis gives misleadingly large shifts, 0.35 eV in 3C and 0.40 eV in 2H. The separation of M and K in 2H stays within 0.01 eV of 0.46 eV in either case.

The gap of 4H enters S twice, so its slightly smaller shift lowers S from 0.94 to 0.90 eV in the self-consistent calculation at 22 hartree. The two parts of S are then 0.44 and 0.46 eV, still nearly equal. The computed gaps of 4H and 2H differ by 0.07 eV at 15 hartree and by 0.04 eV at 22 hartree, too little to decide which is larger.

The wavevector mesh used for the density adds an uncertainty of similar size. The quoted values rest on a 3 × 3 planar mesh. At the same cutoff of 15 hartree, refining the planar mesh to 5 × 5 in all three crystals, with the sampling along c unchanged, raises each gap by 0.06 to 0.08 eV. These shifts nearly cancel in S, which moves from 0.94 to 0.93 eV; its first part falls by about 0.02 eV, so that both parts are then close to 0.46 eV. The second decimal of an individual gap should therefore not be taken as converged.

**Consequence for devices**

With the rough measured gaps the extrapolation gives 4.2 eV for 2H, against about 3.3 eV. The shortfall is 0.9 eV, close to the computed one. For a nondegenerate semiconductor the intrinsic carrier density is

n_i = √(N_c N_v) exp[−E_g/(2k_B T)],

where N_c and N_v are the effective densities of states of the two bands. Holding these fixed, the extrapolated gap makes n_i too small by the factor

exp[0.9 eV/(2k_B T)] ≈ 3 × 10⁴ at T = 500 K.

Each 0.1 eV in the shortfall changes this factor about threefold. Rounding of the measured gaps can move the shortfall by up to 0.2 eV, so only the order of magnitude is meaningful, and that to within about a factor of ten.

Real crystals depart from the model in several ways. Stretching 2H by 0.5 % along c, with the planar constant held fixed, lowers its computed gap by 16 meV (13 meV at a cutoff of 22 hartree) and leaves K below M. A rough thermal slope of 0.3 meV/K reduces a gap by 60 meV between 300 and 500 K; a reduction common to all polytypes cancels in the shortfall. A rough spin–orbit splitting of 10 meV, meaning its value in the absence of a crystal field, raises the valence top by only a few meV: one third of that splitting, about 3 meV, whether or not a hexagonal crystal field separates the top two states from the third. None of these approaches 0.9 eV. In a real diode, however, leakage through defects and surfaces can exceed the current set by n_i, so the factor above describes an ideal intrinsic limit and not a measured leakage ratio.

**Recommendation**

The line may be kept as an empirical interpolation between 3C and 4H, where 6H supports it at the precision of the rough gaps. The value of 4.2 eV for 2H, and the carrier density derived from it, should be withdrawn. The revised explanation should name both effects: the M valley rises less than the line requires, and the K valley drops below it.
